## Question

I am planning the growth of MoSe$_2$ on graphite from MoCl$_5$, with H$_2$Se and H$_2$ as the other inlet gases, at 900 K. The MoCl$_5$ pressure $p$ stays below $p_0$, the pressure at which thick MoSe$_2$ would neither grow nor shrink at the same temperature and the same pressures of the other gases. The attraction of the substrate then has to stabilise the film, and this should select a layer number.

I describe that attraction by $\varepsilon_N$. It is the energy per formula unit by which layer $N$ is bound more strongly in the film on graphite than it would be on top of thick MoSe$_2$. My model has these assumed values:

- first layer: $\varepsilon_1$ = 70 meV
- second layer: $\varepsilon_2$ = 2.7 meV
- third layer: $\varepsilon_3$ = 0.8 meV

Continuum theory gives $\varepsilon_N=C/N^3$. I want five layers and intend to set $p/p_0$ = 0.995. How many layers will the model film have, and if the number is not five, which activity gives five?

## Answer

The model film stops at three layers. Five layers need $p/p_0$ between 0.99777 and 0.99871. The tempting route to "five layers at 0.995" takes the constant $C$ from the first layer, and that is where it fails.

### A wrong attempt

**This attempt is wrong and ends in a wrong layer number.** Its lines are numbered so that the faulty one can be named.

**(1)** Below saturation, each formula unit taken from the gas into thick MoSe$_2$ costs

$$u=kT\ln\frac{p_0}{p}.$$

At 900 K and $p/p_0$ = 0.995 this is 0.389 meV.

**(2)** Layer $N$ is stable if the excess attraction pays this cost, $\varepsilon_N>u$.

**(3)** The excess attraction follows $\varepsilon_N=C/N^3$. Setting $N=1$ gives $C=\varepsilon_1$ = 70 meV.

**(4)** Growth therefore stops at the largest whole number below

$$\left(\frac{C}{u}\right)^{1/3},$$

which is 5.65. The film has five layers.

### The symptom

If the cube law held for all three layers, the product $N^3\varepsilon_N$ would be the same for each of them. The values in the question give:

| Layer $N$ | $\varepsilon_N$ (meV) | $N^3\varepsilon_N$ (meV) |
|---|---|---|
| 1 | 70 | 70.0 |
| 2 | 2.7 | 21.6 |
| 3 | 0.8 | 21.6 |

Layers 2 and 3 agree with each other, and layer 1 disagrees with both. Put differently, the attempt's constant predicts 8.75 meV for the second layer, where the model has 2.7 meV.

### The faulty line

Line (3) is at fault. It applies a law for separated bodies to the layer that touches the substrate. The phrase "$C$ is the energy at $N=1$" has to mean the energy *extrapolated* to $N=1$ from the outer layers. It does not mean the energy of the actual first layer, which also contains the bonding across the contact.

Lines (1) and (2) survive, as the derivation below shows. Line (4) survives for the outer layers once $C$ is right.

### The mended derivation

**Cost of a formula unit.** The growth reaction is

$$\mathrm{MoCl_5+2\,H_2Se+\tfrac12\,H_2\rightleftharpoons MoSe_2+5\,HCl}.$$

The gas therefore supplies a formula unit of MoSe$_2$ at the chemical potential

$$\mu=\mu_{\mathrm{MoCl_5}}+2\mu_{\mathrm{H_2Se}}+\tfrac12\mu_{\mathrm{H_2}}-5\mu_{\mathrm{HCl}}.$$

Take the gases as ideal, and hold the temperature and the pressures of H$_2$Se, H$_2$ and HCl fixed. Then $\mu$ varies with $p$ through the first term alone, as $kT\ln p$. The coefficient is one because one MoCl$_5$ molecule yields one formula unit. At $p=p_0$ the potential equals that of thick MoSe$_2$, so

$$\mu=\mu_{\text{bulk}}-u,\qquad u=kT\ln\frac{p_0}{p}.$$

**Excess attraction at a distance.** Compare two stacks. In both, layer $N$ lies on $N-1$ layers of MoSe$_2$. Below these, one stack has graphite and the other has more MoSe$_2$. The shared layers cancel in the difference, so $\varepsilon_N$ compares two half-spaces.

Let a formula unit in layer $N$ attract a unit of the half-space at distance $r$ with energy $-w/r^6$, and let the half-space be a continuum with $n$ units per volume. If its flat face lies a distance $z$ below layer $N$, the attraction has the magnitude

$$nw\int_z^\infty ds\int_0^\infty\frac{2\pi\rho\,d\rho}{(\rho^2+s^2)^3}
=nw\int_z^\infty\frac{\pi}{2s^4}\,ds=\frac{\pi nw}{6z^3}.$$

With layer spacing $d$ and the convention $z=Nd$, the difference between graphite (g) and MoSe$_2$ (m) is

$$\varepsilon_N=\frac{C}{N^3},\qquad C=\frac{\pi\,(n_gw_g-n_mw_m)}{6d^3}.$$

The constant is positive if $n_gw_g>n_mw_m$, which the model assumes.

**Bonding at the contact.** The integral contains the $r^{-6}$ attraction and nothing else. Let there also be short-range bonding that reaches from a layer to its nearest neighbour. For $N\ge2$ the neighbour below is MoSe$_2$ in both stacks, so this bonding cancels. For $N=1$ the neighbour is graphite in one stack and MoSe$_2$ in the other, and a difference $B$ remains:

$$\varepsilon_1=C+B,\qquad \varepsilon_N=\frac{C}{N^3}\quad(N\ge2).$$

The constant must therefore come from the outer layers:

$$C=2^3\varepsilon_2=3^3\varepsilon_3,$$

which is 21.6 meV. The contact term is $B=\varepsilon_1-C$ = 48.4 meV, more than twice $C$.

**Where growth stops.** Let every layer be complete. Relative to bare graphite, a film of $N$ layers has the grand potential per formula unit of one layer

$$\omega_N=\sum_{k=1}^{N}(u-\varepsilon_k).$$

Adding layer $N$ lowers $\omega$ if $\varepsilon_N>u$. For $\varepsilon_1>C/8$ the energies $\varepsilon_N$ fall steadily with $N$. The steps $u-\varepsilon_N$ then change sign at most once, from negative to positive, and the minimum lies at the last layer with $\varepsilon_N>u$. Away from the thresholds themselves, the equilibrium layer number is

$$N_{\text{eq}}=\begin{cases}0,&u>\varepsilon_1\\[2pt]1,&C/8<u<\varepsilon_1\\[2pt]\left\lfloor\left(\dfrac{C}{kT\ln(p_0/p)}\right)^{1/3}\right\rfloor,&0<u<C/8.\end{cases}$$

The brackets $\lfloor\ \rfloor$ round down to a whole number. The first-layer energy decides whether there is a film at all. It has no influence on where a thicker film stops.

**The planned activity.** At $p/p_0$ = 0.995 the third case applies. The cube root is 3.82, so the film has three layers. The sum confirms it:

| $N$ | $\varepsilon_N$ (meV) | $u-\varepsilon_N$ (meV) | $\omega_N$ (meV) |
|---|---|---|---|
| 1 | 70.000 | -69.611 | -69.611 |
| 2 | 2.700 | -2.311 | -71.922 |
| 3 | 0.800 | -0.411 | -72.334 |
| 4 | 0.338 | 0.051 | -72.282 |
| 5 | 0.173 | 0.216 | -72.067 |

The lowest $\omega_N$ stands in the third row, and every later step is positive.

The step to the fourth layer is small per formula unit, but it multiplies with area. A formula unit occupies $\sqrt3a^2/2$, with the compiled bulk value $a$ = 3.289 Å at 300 K (arXiv:1605.07067). On an assumed square terrace of side 1000 nm, a complete fourth layer costs 7050 $kT$ in total.

### Size of the error

**Layer number.** The attempt predicts five layers and the model gives three. Before rounding, the two answers differ by the factor

$$\left(\frac{\varepsilon_1}{C}\right)^{1/3}=\left(1+\frac{B}{C}\right)^{1/3},$$

here 1.48. This factor contains neither temperature nor pressure, so changing the growth conditions does not remove it while the energies stay fixed.

**Thickness.** The 2H cell of MoSe$_2$ holds two layers, so $d=c/2$. With the compiled bulk value $c$ = 12.927 Å at 300 K (arXiv:1605.07067), the attempt promises 3.23 nm and the model film measures 1.94 nm, counted as $Nd$ at that temperature. The shortfall is two layers, or 1.29 nm.

**Activity for five layers.** The fifth layer must be stable and the sixth must not:

$$\exp\left(-\frac{C}{5^3kT}\right)<\frac{p}{p_0}<\exp\left(-\frac{C}{6^3kT}\right).$$

At 900 K the window runs from 0.99777 to 0.99871. A setting of 0.99824 puts $u$ midway between the two thresholds. The undersaturation $1-p/p_0$ must shrink from the planned 0.50 % to 0.18 %.

**The same slip in reverse.** Suppose you take the correct $C$ from the outer layers and then use the cube law to find where the first layer appears. You would get

$$\frac{p}{p_0}=e^{-C/kT},$$

which is 0.757. The actual threshold of the model is $e^{-\varepsilon_1/kT}$, or 0.406. The predicted pressure is too high by the factor $e^{B/kT}$ = 1.87. Between these two activities the cube law announces bare graphite, while the model has a complete monolayer.

So use two separate numbers: $\varepsilon_1$ for the onset of the first layer, and $C$ from the outer layers for every later stop. The results hold for the premises used here: equilibrium with ideal gases, complete layers, pairwise $r^{-6}$ attraction to a continuum substrate, and short-range bonding between neighbouring layers.